# Why the absorption maximum is not the vertical excitation energy: a numerical check

```python
"""Vertical excitation, absorption maximum and 0-0 line are different energies.

Result under test, for independent harmonic modes at zero temperature (hbar = 1,
mass-weighted coordinates, Condon approximation):
  origin   = Ev - sum(L) + sum(v - w)/2
  centroid = Ev + sum((v*v - w*w)/(4*w))
  maximum ~= centroid - K3/(2*(K2 + s*s)) for a nearly Gaussian band
Ev: vertical energy; w, v: ground and excited frequencies; L: relaxation energy;
K2, K3: second and third central moments of the lines; s: Gaussian broadening.
All energies are in eV. A mode is a tuple (w, v, L).
The numerical side diagonalizes both surfaces on a coordinate grid.
"""
import numpy as np


def mode_lines(mode):
    """Line positions relative to the vertical energy, and line strengths."""
    w, v, relax = mode
    shift = np.sqrt(2 * relax) / v
    width = 1 / np.sqrt(2 * min(w, v))
    q = np.linspace(-8 * width, 2 * shift + 8 * width, 241)
    h = q[1] - q[0]
    n = np.arange(q.size)
    diff = n[:, None] - n[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2) / (2 * h**2)
    ground_e, ground_c = np.linalg.eigh(kinetic + np.diag(0.5 * w**2 * q**2))
    upper = 0.5 * v**2 * (q - shift)**2 - relax   # zero at q = 0
    excited_e, excited_c = np.linalg.eigh(kinetic + np.diag(upper))
    return excited_e - ground_e[0], (excited_c.T @ ground_c[:, 0])**2


def numerical_summary(modes):
    """Origin, centroid, K2 and K3 from the diagonalized surfaces."""
    total = np.zeros(4)
    for mode in modes:
        e, p = mode_lines(mode)
        mean = p @ e
        total += [e[0], mean, p @ (e - mean)**2, p @ (e - mean)**3]
    return total


def formula_summary(modes):
    """The same four quantities from the derived closed formulas."""
    total = np.zeros(4)
    for w, v, relax in modes:
        g2, c, a = 2 * relax * v**2, v**2 - w**2, 1 / (2 * w)
        total += [-relax + (v - w) / 2, c / (4 * w),
                  g2 * a + c**2 * a**2 / 2,
                  g2 / 2 + c**2 * a / 2 + 3 * g2 * c * a**2 + c**3 * a**3]
    return total


x = np.linspace(-1.5, 3.0, 4501)   # energy relative to the vertical energy
dx = x[1] - x[0]


def band(modes, s):
    """Broadened many-mode band, from the product of overlaps in time."""
    dt = 0.5
    t = np.arange(0, 8 / s + dt, dt)
    signal = np.exp(-0.5 * (s * t)**2).astype(complex)
    for mode in modes:
        e, p = mode_lines(mode)
        signal *= np.exp(-1j * np.outer(t, e)) @ p
    signal[0] *= 0.5
    return (np.exp(1j * np.outer(x, t)) @ signal).real * dt / np.pi


def peak(y):
    """Position of the highest point, refined with a parabola."""
    k = int(np.argmax(y))
    assert 0 < k < y.size - 1
    return x[k] + 0.5 * dx * (y[k-1] - y[k+1]) / (y[k-1] - 2*y[k] + y[k+1])


def estimate(modes, s):
    _, centre, k2, k3 = formula_summary(modes)
    return centre - k3 / (2 * (k2 + s**2))


Ev, s = 4.0, 0.10
displaced = [(0.20, 0.18, 0.25), (0.15, 0.14, 0.10), (0.05, 0.05, 0.05)]
softened = [(0.10, 0.08, 0.0)] * 4
modes = displaced + softened

# Origin and moments: diagonalization against closed formulas.
stiff = [(0.03, 0.03, 0.30)] + [(0.10, 0.13, 0.0)] * 4
for case in (modes, stiff, [(0.12, 0.16, 0.2)]):
    assert np.allclose(numerical_summary(case), formula_summary(case),
                       rtol=0, atol=1e-7)
origin, centre, k2, k3 = numerical_summary(modes)
gap_formula = sum(r + (v - w)**2 / (4 * w) for w, v, r in modes)
assert abs(centre - origin - gap_formula) < 1e-7

# Time-domain band against an explicit sum over pairs of lines.
pair = [displaced[0], softened[0]]
(e1, p1), (e2, p2) = mode_lines(pair[0]), mode_lines(pair[1])
direct = np.zeros_like(x)
for ea, pa in zip(e1, p1):
    for eb, pb in zip(e2, p2):
        if pa * pb > 1e-11:
            direct += pa * pb * np.exp(-0.5 * ((x - ea - eb) / s)**2)
direct /= s * np.sqrt(2 * np.pi)
assert np.max(np.abs(direct - band(pair, s))) < 1e-6

# Main example: the full band and its maximum.
y = band(modes, s)
area = y.sum() * dx
band_centre = (x * y).sum() * dx / area
assert abs(area - 1) < 1e-6 and abs(band_centre - centre) < 1e-5
top = peak(y)
top_guess = estimate(modes, s)
assert abs(top - top_guess) < 0.01     # neglected higher moments
top_cross = peak((Ev + x) * y)
factor_guess = (k2 + s**2) / (Ev + top)
# The local width at the maximum differs somewhat from the total width.
assert abs((top_cross - top) / factor_guess - 1) < 0.25
assert origin < top < top_cross < 0
assert -0.15 < top_cross < -0.05

# Without frequency changes the centroid is vertical, the maximum is not.
equal = [(w, w, r) for w, v, r in modes]
equal_centre = numerical_summary(equal)[1]
equal_top = peak(band(equal, s))
assert abs(equal_centre) < 1e-7 and equal_top < -0.04

# Relaxation energy moves the origin far more than the maximum.
scan = []
for scale in (0.5, 1.0, 2.0):
    trial = [(w, v, scale * r) for w, v, r in modes]
    scan.append((scale * sum(m[2] for m in modes), peak(band(trial, s)),
                 numerical_summary(trial)[0]))
assert abs(scan[2][1] - scan[0][1]) < 0.2 * abs(scan[2][2] - scan[0][2])

# At s/w = 0.8 the estimate of the maximum is closer for S = 40 than for S = 5.
limit = []
for huang_rhys in (5, 40):
    one = [(0.05, 0.05, 0.05 * huang_rhys)]
    found = peak(band(one, 0.04))
    limit.append((huang_rhys, found, estimate(one, 0.04)))
errors = [abs(a - b) for _, a, b in limit]
assert errors[1] < errors[0] and errors[1] < 2e-4

# Cases in which the usual 0.1 eV rule does not apply.
soft = [(0.02, 0.02, 0.40)]
soft_top = peak(band(soft, s))
assert -0.01 < soft_top < 0
stiff_top = peak(band(stiff, s))
assert stiff_top > 0.02
weak = [(0.17, 0.17, 0.068)]
weak_top = peak(band(weak, 0.02))
weak_origin = numerical_summary(weak)[0]
assert abs(weak_top - weak_origin) < 1e-4

print("MAIN EXAMPLE: model chromophore")
for w, v, r in displaced:
    print(f"displaced mode: w={w:.2f}, v={v:.2f}, L={r:.2f} eV")
print(f"undisplaced modes: {len(softened)}, each w={softened[0][0]:.2f},"
      f" v={softened[0][1]:.2f} eV")
print(f"broadening s = {s:.2f} eV")
print(f"total relaxation energy = {sum(m[2] for m in modes):.3f} eV")
print(f"zero-point change = {sum((v-w)/2 for w, v, r in modes):.4f} eV")
print(f"K2 = {k2:.5f} eV^2")
print(f"K2 + s^2 = {k2 + s**2:.5f} eV^2")
print(f"K3 = {k3:.6f} eV^3")
print(f"vertical energy = {Ev:.3f} eV")
print(f"centroid = {Ev + centre:.3f} eV")
print(f"maximum, without factor E = {Ev + top:.3f} eV")
print(f"maximum, with factor E = {Ev + top_cross:.3f} eV")
print(f"0-0 line = {Ev + origin:.3f} eV")
print("SHIFTS FROM THE VERTICAL ENERGY")
print(f"centroid (curvature change) = {centre:.4f} eV")
print(f"skewness term, formula = {top_guess - centre:.4f} eV")
print(f"maximum, formula = {top_guess:.4f} eV")
print(f"maximum, numerical = {top:.4f} eV")
print(f"rise from factor E, formula = {factor_guess:.4f} eV")
print(f"rise from factor E, numerical = {top_cross - top:.4f} eV")
print(f"maximum with factor E = {top_cross:.4f} eV")
print(f"0-0 line = {origin:.4f} eV")
print(f"0-0 line below maximum with factor E = {top_cross-origin:.4f} eV")
print("CONTROLS, shifts from vertical, without factor E")
print(f"equal frequencies: centroid = {abs(equal_centre):.4f} eV")
print(f"equal frequencies: maximum = {equal_top:.4f} eV")
for total, high, low in scan:
    print(f"total L={total:.2f}: maximum={high:.4f}, 0-0={low:.4f} eV")
print("one mode, w=v=0.05 eV, s=0.04 eV; S=L/w")
for size, found, guess in limit:
    print(f"S={size}: maximum={found:.5f}, formula={guess:.5f} eV")
print(f"soft mode w=v={soft[0][0]:.2f}, L={soft[0][2]:.2f} eV,"
      f" s={s:.2f} eV: maximum={soft_top:.4f} eV")
print(f"stiffening case: one mode w=v={stiff[0][0]:.2f},"
      f" L={stiff[0][2]:.2f} eV")
print(f"  plus {len(stiff)-1} modes w={stiff[1][0]:.2f},"
      f" v={stiff[1][1]:.2f}, L=0 eV; s={s:.2f} eV")
print(f"  centroid={numerical_summary(stiff)[1]:.4f},"
      f" maximum={stiff_top:.4f} eV")
print(f"weak resolved mode w=v={weak[0][0]:.2f}, L={weak[0][2]:.3f},"
      " s=0.02 eV")
print(f"  maximum={weak_top:.4f}, 0-0={weak_origin:.4f} eV")
print("PASS")
```

Printed output:

```
MAIN EXAMPLE: model chromophore
displaced mode: w=0.20, v=0.18, L=0.25 eV
displaced mode: w=0.15, v=0.14, L=0.10 eV
displaced mode: w=0.05, v=0.05, L=0.05 eV
undisplaced modes: 4, each w=0.10, v=0.08 eV
broadening s = 0.10 eV
total relaxation energy = 0.400 eV
zero-point change = -0.0550 eV
K2 = 0.05694 eV^2
K2 + s^2 = 0.06694 eV^2
K3 = 0.007682 eV^3
vertical energy = 4.000 eV
centroid = 3.950 eV
maximum, without factor E = 3.891 eV
maximum, with factor E = 3.909 eV
0-0 line = 3.545 eV
SHIFTS FROM THE VERTICAL ENERGY
centroid (curvature change) = -0.0503 eV
skewness term, formula = -0.0574 eV
maximum, formula = -0.1077 eV
maximum, numerical = -0.1087 eV
rise from factor E, formula = 0.0172 eV
rise from factor E, numerical = 0.0172 eV
maximum with factor E = -0.0915 eV
0-0 line = -0.4550 eV
0-0 line below maximum with factor E = 0.3635 eV
CONTROLS, shifts from vertical, without factor E
equal frequencies: centroid = 0.0000 eV
equal frequencies: maximum = -0.0877 eV
total L=0.20: maximum=-0.1018, 0-0=-0.2550 eV
total L=0.40: maximum=-0.1087, 0-0=-0.4550 eV
total L=0.80: maximum=-0.1137, 0-0=-0.8550 eV
one mode, w=v=0.05 eV, s=0.04 eV; S=L/w
S=5: maximum=-0.02255, formula=-0.02216 eV
S=40: maximum=-0.02465, formula=-0.02461 eV
soft mode w=v=0.02, L=0.40 eV, s=0.10 eV: maximum=-0.0044 eV
stiffening case: one mode w=v=0.03, L=0.30 eV
  plus 4 modes w=0.10, v=0.13, L=0 eV; s=0.10 eV
  centroid=0.0690, maximum=0.0544 eV
weak resolved mode w=v=0.17, L=0.068, s=0.02 eV
  maximum=-0.0680, 0-0=-0.0680 eV
PASS
```
